# Third-Order Clock Polarizability of Alkali Atoms and the Caesium Blackbody Shift: test program

```python
# Result under test: the clock transition of an alkali atom (frequency nu0) in an
# isotropic electric field of mean square E2 shifts by  dnu/nu0 = -beta*E2/2, where
#   beta = 4 sum_p sum_n z_0p z_pn w_n0/((Ep-E0)(E0-En)) + 2 sum_p z_0p^2/(Ep-E0)^2,
# 0 = valence s state, n = other s states, p = p states, z = dipole matrix element,
# w_n0 = u_n'(0)/u_0'(0) = contact hyperfine element relative to that of state 0.
# The differential polarizability (upper minus lower level) is h*nu0*beta.
# Atomic units are used unless a name or label says otherwise.
import numpy as np
import sympy as sp
import scipy.constants as sc
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]
NU0 = sc.physical_constants["hyperfine transition frequency of Cs-133"][0]


class RadialBasis:
    """B-splines for u(r) with u(0) = u(rmax) = 0."""

    def __init__(self, intervals, rmax, degree=7):
        s = np.linspace(0, 1, intervals + 1)
        breaks = rmax * np.expm1(7 * s) / np.expm1(7)
        knots = np.r_[np.zeros(degree), breaks, np.full(degree, breaks[-1])]
        x, weight = np.polynomial.legendre.leggauss(12)
        half = np.diff(breaks)[:, None] / 2
        middle = (breaks[1:] + breaks[:-1])[:, None] / 2
        self.r = (middle + half * x).ravel()
        self.q = (half * weight).ravel()
        count = len(knots) - degree - 1
        spline = BSpline(knots, np.eye(count), degree)
        self.B = spline(self.r)[:, 1:-1]
        self.dB = spline(self.r, 1)[:, 1:-1]
        self.slope = spline(np.array([0.0]), 1)[0, 1:-1]
        self.S = self.matrix(np.ones_like(self.r))

    def matrix(self, f):
        return self.B.T @ ((self.q * f)[:, None] * self.B)

    def hamiltonian(self, l, potential):
        kinetic = 0.5 * self.dB.T @ (self.q[:, None] * self.dB)
        return kinetic + self.matrix(l * (l + 1) / (2 * self.r**2)
                                     + potential(self.r))


class Response:
    """Polarizability and beta of s state number i0 by sums over states."""

    def __init__(self, basis, v_s, v_p, i0, dipole=lambda r: r):
        self.Es, self.Us = eigh(basis.hamiltonian(0, v_s), basis.S)
        self.Ep, self.Up = eigh(basis.hamiltonian(1, v_p), basis.S)
        self.z = self.Us.T @ basis.matrix(dipole(basis.r)) @ self.Up / np.sqrt(3)
        slopes = basis.slope @ self.Us
        self.slope0 = slopes[i0]
        self.w = slopes / slopes[i0]
        self.gap = self.Ep - self.Es[i0]
        self.z0 = self.z[i0]
        others = np.arange(len(self.Es)) != i0
        self.mix = np.zeros(len(self.Es))
        self.mix[others] = self.w[others] / (self.Es[i0] - self.Es[others])
        self.dz = self.mix @ self.z
        self.alpha = 2 * np.sum(self.z0**2 / self.gap)
        self.top_by_state = 4 * self.mix * (self.z @ (self.z0 / self.gap))
        self.top = self.top_by_state.sum()
        self.norm = 2 * np.sum(self.z0**2 / self.gap**2)
        self.beta = self.top + self.norm
        self.beta2 = (4 * np.sum(self.z0 * self.dz / self.gap**3)
                      + 6 * np.sum(self.z0**2 / self.gap**4))

    def beta_at(self, omega):
        den = self.gap**2 - omega**2
        return (4 * np.sum(self.z0 * self.dz * self.gap / den)
                + 2 * np.sum(self.z0**2 * (self.gap**2 + omega**2) / den**2))


basis = RadialBasis(80, 60.0)

# ---- Hydrogen 1s: closed form from the field-dressed wave function ----
r = sp.symbols("r", positive=True)
k = sp.symbols("k")


def average(g):
    return sp.integrate(sp.expand(4 * r**2 * g) * sp.exp(-2 * r), (r, 0, sp.oo))


f1 = -(r + r**2 / 2)                    # first order, multiplies cos(theta)
f2 = k + 3 * r**2 / 4 + r**3 / 4 + r**4 / 24   # second order, s part
energy2 = average(r * f1 / 3)
left1 = -(f1.diff(r, 2) + 2 * f1.diff(r) / r - 2 * f1 / r**2 - 2 * f1.diff(r)) / 2
left2 = -(f2.diff(r, 2) + 2 * f2.diff(r) / r - 2 * f2.diff(r)) / 2
assert sp.simplify(left1 + r) == 0
assert sp.simplify(left2 - energy2 + r * f1 / 3) == 0
k_value = sp.solve(2 * (k + average(f2 - k)) + average(f1**2 / 3), k)[0]
beta_h_exact = float(-4 * k_value)      # density change 2k*E^2 = -beta*E^2/2
alpha_h_exact = float(-2 * energy2)


def coulomb(x):
    return -1 / x


hydrogen = Response(basis, coulomb, coulomb, 0)
assert abs(hydrogen.alpha / alpha_h_exact - 1) < 1e-5
assert abs(hydrogen.beta / beta_h_exact - 1) < 1e-4

# ---- Caesium: screened Coulomb potential calibrated to two energies ----
Z, GAMMA = 55, 0.25
BINDING_EV, EXCITATION_EV = 3.89, 1.43  # measured energies, rounded


def screened(t):
    return lambda x: -(1 + (Z - 1) * np.exp(-GAMMA * x) / (1 + t * x)**2) / x


def calibrate(l, index, target):
    def miss(t):
        h = basis.hamiltonian(l, screened(t))
        return eigh(h, basis.S, eigvals_only=True)[index] - target
    return brentq(miss, 1.0, 4.0, xtol=1e-10)


I6S, I6P = 5, 4                         # positions of 6s and 6p in their series
t_s = calibrate(0, I6S, -BINDING_EV / HARTREE_EV)
t_p = calibrate(1, I6P, (EXCITATION_EV - BINDING_EV) / HARTREE_EV)
cs = Response(basis, screened(t_s), screened(t_p), I6S)
other_basis = RadialBasis(100, 75.0)
cs_other = Response(other_basis, screened(t_s), screened(t_p), I6S)
assert abs(cs_other.beta / cs.beta - 1) < 1e-3

# ---- beta as the derivative of alpha: new diagonalization, linear solve ----
H_s = basis.hamiltonian(0, screened(t_s))
H_p = basis.hamiltonian(1, screened(t_p))
D = basis.matrix(basis.r)


def alpha_perturbed(perturbation):
    energies, vectors = eigh(H_s + perturbation, basis.S)
    source = D @ vectors[:, I6S]
    answer = np.linalg.solve(H_p - energies[I6S] * basis.S, source)
    return 2 * source @ answer / 3


def derivative(operator, step=1e-5):
    c0 = cs.Us[:, I6S]
    unit = operator / (c0 @ operator @ c0)  # shifts the 6s energy by 1
    return (alpha_perturbed(step * unit) - alpha_perturbed(-step * unit)) / (2 * step)


beta_contact = derivative(np.outer(basis.slope, basis.slope))
beta_smooth = derivative(basis.matrix(np.exp(-(basis.r / 0.02)**2)))
assert abs(beta_contact / cs.beta - 1) < 1e-3
assert abs(beta_smooth / cs.beta - 1) < 2e-3


# ---- Angular part: electron spin 1/2, nuclear spin 7/2, Cartesian p orbitals ----
def spin(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


S, I = spin(0.5), spin(3.5)
one = np.eye(3)
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
L = [-1j * levi[a] for a in range(3)]
SI = sum(np.kron(S[a], I[a]) for a in range(3))
LS = sum(np.kron(L[a], np.kron(S[a], np.eye(8))) for a in range(3))
hyper_p = sum(np.kron(L[a], np.kron(np.eye(2), I[a])) for a in range(3))
for a in range(3):
    for b in range(3):
        tensor = 0.6 * (one[a, b] * one + np.outer(one[a], one[b])
                        + np.outer(one[b], one[a])) - one[a, b] * one
        hyper_p = hyper_p + np.kron(tensor, np.kron(S[a], I[b]))

# Finite-field diagonalization of the 6s, 7s, 6p model; p coupling made as large as A
A, field = 1e-6, 1e-4
E0, E1, EP = cs.Es[I6S], cs.Es[I6S + 1], cs.Ep[I6P]
z0, z1, w1 = cs.z[I6S, I6P], cs.z[I6S + 1, I6P], cs.w[I6S + 1]


def model_levels(strength):
    H = np.zeros((80, 80), complex)
    unit = np.eye(16)
    H[:16, :16] = A * SI
    H[16:32, 16:32] = (E1 - E0) * unit + A * w1**2 * SI
    H[:16, 16:32] = H[16:32, :16] = A * w1 * SI
    H[32:, 32:] = (EP - E0) * np.eye(48) + A * hyper_p
    H[:16, 64:] = H[64:, :16] = strength * z0 * unit
    H[16:32, 64:] = H[64:, 16:32] = strength * z1 * unit
    return np.linalg.eigvalsh(H)[:16]


def splitting(levels):
    return levels[7:].mean() - levels[:7].mean()


free, dressed = model_levels(0.0), model_levels(field)
beta_model_diag = -2 * (splitting(dressed) / splitting(free) - 1) / field**2
beta_model_sum = (4 * z0 * z1 * w1 / ((EP - E0) * (E0 - E1))
                  + 2 * z0**2 / (EP - E0)**2)
assert abs(splitting(free) / (4 * A) - 1) < 1e-3
assert abs(beta_model_diag / beta_model_sum - 1) < 2e-3
assert np.ptp(dressed[7:]) > 1e-13      # tensor part splits the upper level


# Centre term, hyperfine coupling inside the 6p shell, ratio = p coupling / A
def beta_centre(ratio, xi):
    G = np.linalg.inv(-(EP - E0) * np.eye(48) - xi * LS)
    block = (G @ hyper_p @ G).reshape(3, 16, 3, 16)
    scalar = ratio * z0**2 * sum(block[a, :, a, :] for a in range(3)) / 3
    coefficient = np.trace(scalar @ SI) / np.trace(SI @ SI)
    assert np.allclose(scalar, coefficient * SI, atol=1e-9)
    return -2 * coefficient.real


u6p = basis.B @ cs.Up[:, I6P]
x = basis.r
g = np.exp(-GAMMA * x) / (1 + t_p * x)**2
force = (1 + (Z - 1) * g) / x**2 + (Z - 1) * g * (GAMMA + 2 * t_p / (1 + t_p * x)) / x
xi_6p = sc.fine_structure**2 / 2 * np.sum(basis.q * u6p**2 * force / x)
ratio_6p = np.sum(basis.q * u6p**2 / x**3) / (2 * cs.slope0**2 / 3)
centre = beta_centre(ratio_6p, xi_6p)
assert abs(beta_centre(1.0, 0.0)) < 1e-8
assert abs(beta_centre(1.0, xi_6p)) > 1e-3
assert abs(centre / cs.beta) < 0.01

# ---- Blackbody field and dynamic correction ----
T = 300.0
kT = sc.k * T / HARTREE_J
E2 = 4 * sc.sigma * T**4 / (sc.epsilon_0 * sc.c)
nodes, weights = np.polynomial.legendre.leggauss(200)
y, wy = 20 * (nodes + 1), 20 * weights
planck = y**3 / np.expm1(y)
E2_quad = ((sc.k * T)**4 / (np.pi**2 * (sc.hbar * sc.c)**3 * sc.epsilon_0)
           * np.sum(wy * planck))
assert abs(E2_quad / E2 - 1) < 1e-6
epsilon = 40 * np.pi**2 / 21 * kT**2 * cs.beta2 / cs.beta
inside = y < 30                         # stays below the 6s-6p resonance
thermal = np.array([cs.beta_at(v * kT) for v in y[inside]])
epsilon_quad = (np.sum((wy * planck)[inside] * thermal)
                / np.sum((wy * planck)[inside]) / cs.beta - 1)
assert abs(epsilon_quad / epsilon - 1) < 0.05   # next power of (kT)^2 is left out

shift = -cs.beta * E2 / FIELD_AU**2 / 2
stark = -cs.beta * NU0 / FIELD_AU**2 / 2
delta_alpha = cs.beta * sc.h * NU0 / HARTREE_J

# ---- Sensitivity: dipole screened by the polarizable core ----
ALPHA_CORE, R_CORE = 16.0, 3.0


def core_dipole(x):
    return x - ALPHA_CORE / x**2 * -np.expm1(-(x / R_CORE)**6)


cs_core = Response(basis, screened(t_s), screened(t_p), I6S, core_dipole)
shift_core = -cs_core.beta * E2 / FIELD_AU**2 / 2
for value in (shift, shift_core):       # band reflects the one-electron model
    assert abs(value / -1.7e-14 - 1) < 0.20

positive = cs.Es > 0
bound_rest = (~positive) & (np.arange(len(cs.Es)) > I6S + 1)
print(f"hydrogen alpha: closed form, sum  {alpha_h_exact:.4f} {hydrogen.alpha:.4f} a.u.")
print(f"hydrogen beta: closed form, sum   {beta_h_exact:.4f} {hydrogen.beta:.4f} a.u.")
print(f"input 6s binding energy           {BINDING_EV:.2f} eV")
print(f"input mean 6s-6p excitation       {EXCITATION_EV:.2f} eV")
print(f"screening decay constant gamma    {GAMMA:.2f} 1/bohr")
print(f"fitted screening t, s and p waves {t_s:.4f} {t_p:.4f} 1/bohr")
print(f"6s-6p energy gap                  {EP - E0:.5f} hartree")
print(f"6s-7s energy gap                  {E1 - E0:.5f} hartree")
print(f"|z| 6s-6p and 7s-6p               {abs(z0):.4f} {abs(z1):.4f} bohr")
print(f"|w| 7s-6s contact ratio           {abs(w1):.4f}")
print(f"Cs valence polarizability         {cs.alpha:.1f} a.u.")
print(f"beta top term                     {cs.top:.1f} a.u.")
print(f"  from occupied s states          {cs.top_by_state[:I6S].sum():.1f} a.u.")
print(f"  from 7s                         {cs.top_by_state[I6S + 1]:.1f} a.u.")
print(f"  from higher bound s states      {cs.top_by_state[bound_rest].sum():.1f} a.u.")
print(f"  from positive-energy s states   {cs.top_by_state[positive].sum():.1f} a.u.")
print(f"beta normalization term           {cs.norm:.1f} a.u.")
print(f"beta total                        {cs.beta:.1f} a.u.")
print(f"beta, second spline basis         {cs_other.beta:.1f} a.u.")
print(f"beta, contact finite difference   {beta_contact:.1f} a.u.")
print(f"beta, smooth short-range change   {beta_smooth:.1f} a.u.")
print(f"80-state model beta: diag, sum    {beta_model_diag:.1f} {beta_model_sum:.1f} a.u.")
print(f"6p fine-structure splitting       {1.5 * xi_6p * HARTREE_EV:.4f} eV")
print(f"6p hyperfine coupling / A         {ratio_6p:.4f}")
print(f"beta centre term (6p estimate)    {centre:.2f} a.u.")
print(f"clock frequency nu0               {NU0:.0f} Hz")
print(f"differential polarizability       {delta_alpha:.5f} a.u.")
print(f"Stark coefficient                 {stark:.4e} Hz/(V/m)^2")
print(f"temperature                       {T:.0f} K")
print(f"thermal energy kT                 {kT:.4e} hartree")
print(f"rms blackbody electric field      {np.sqrt(E2):.2f} V/m")
print(f"static blackbody shift dnu/nu0    {shift:.3e}")
print(f"static blackbody shift            {shift * NU0:.3e} Hz")
print(f"dynamic correction epsilon        {epsilon:.5f}")
print(f"epsilon by Planck quadrature      {epsilon_quad:.5f}")
print(f"shift with dynamic correction     {shift * (1 + epsilon):.3e}")
print(f"core polarizability (rough input) {ALPHA_CORE:.0f} a.u.")
print(f"core cutoff radius (chosen)       {R_CORE:.1f} bohr")
print(f"core-screened: polarizability     {cs_core.alpha:.1f} a.u.")
print(f"core-screened: beta               {cs_core.beta:.1f} a.u.")
print(f"core-screened: static shift       {shift_core:.3e}")
print("all assertions hold")
```

Output:

```
hydrogen alpha: closed form, sum  4.5000 4.5000 a.u.
hydrogen beta: closed form, sum   31.0000 31.0000 a.u.
input 6s binding energy           3.89 eV
input mean 6s-6p excitation       1.43 eV
screening decay constant gamma    0.25 1/bohr
fitted screening t, s and p waves 1.9679 1.9962 1/bohr
6s-6p energy gap                  0.05255 hartree
6s-7s energy gap                  0.08487 hartree
|z| 6s-6p and 7s-6p               3.4261 3.1341 bohr
|w| 7s-6s contact ratio           0.4839
Cs valence polarizability         447.1 a.u.
beta top term                     6367.3 a.u.
  from occupied s states          61.1 a.u.
  from 7s                         4063.3 a.u.
  from higher bound s states      1093.5 a.u.
  from positive-energy s states   1149.4 a.u.
beta normalization term           8538.1 a.u.
beta total                        14905.4 a.u.
beta, second spline basis         14905.4 a.u.
beta, contact finite difference   14905.5 a.u.
beta, smooth short-range change   14905.3 a.u.
80-state model beta: diag, sum    13159.6 13160.8 a.u.
6p fine-structure splitting       0.0893 eV
6p hyperfine coupling / A         0.0606
beta centre term (6p estimate)    29.27 a.u.
clock frequency nu0               9192631770 Hz
differential polarizability       0.02082 a.u.
Stark coefficient                 -2.5909e-10 Hz/(V/m)^2
temperature                       300 K
thermal energy kT                 9.5004e-04 hartree
rms blackbody electric field      831.94 V/m
static blackbody shift dnu/nu0    -1.951e-14
static blackbody shift            -1.793e-04 Hz
dynamic correction epsilon        0.01321
epsilon by Planck quadrature      0.01349
shift with dynamic correction     -1.977e-14
core polarizability (rough input) 16 a.u.
core cutoff radius (chosen)       3.0 bohr
core-screened: polarizability     390.3 a.u.
core-screened: beta               13485.2 a.u.
core-screened: static shift       -1.765e-14
all assertions hold
```
